\section*{Zone-centre valence levels of wurtzite GaN under biaxial strain, part 1}

(Sections cited here and not found follow in the second part.)

\section{From crystal symmetry to three levels}

Q: A gallium nitride film on silicon is often left stretched in its plane. I hear that this can change which valence state is highest. Which states are being compared?

A: Six states at the zone centre, $\mathbf k=0$. Let $z$ be the hexagonal $c$ axis, normal to the film. The upper valence states of wurtzite GaN transform under the rotations and reflections of the crystal like the components $X$, $Y$, $Z$ of a vector, and each comes with two spin directions. That identification is an input. I also assume that all other bands are far enough away for their influence to be contained in the parameters.

Energies are electron energies, so the valence top is the highest level and holes collect there. Strain is positive for stretching. In atomic units $\hbar=1$, and angular momenta are pure numbers. I use
\begin{equation}
|{\pm1}\rangle=\mp\frac{X\pm iY}{\sqrt2},\qquad |0\rangle=Z,\qquad L_z|l\rangle=l|l\rangle .
\end{equation}

Q: A crystal is not an atom. What does $\mathbf L$ mean here?

A: It is a set of three matrices acting on these three orbitals, with the algebra of angular momentum one:
\begin{equation}
L_\pm=L_x\pm iL_y,\qquad L_\pm|l\rangle=\sqrt{2-l(l\pm1)}\;|l\pm1\rangle .
\end{equation}
It records how the states transform. Nothing is claimed about the orbital motion of an electron in the solid. For instance, $L_z^2$ is 1 on $X$ and $Y$ and 0 on $Z$, so it separates in-plane orbitals from the axial one. The spin is described by the Pauli matrices $\boldsymbol\sigma$.

Q: You could write many operators with $\mathbf L$ and $\boldsymbol\sigma$. How do I know that none is missing from your Hamiltonian?

A: By counting what symmetry allows. On our states at $\mathbf k=0$, the operations of the wurtzite crystal act as a sixfold axis along $z$ and six mirror planes containing it. In the crystal itself, half of these operations also include a shift by half a period along $z$. The shift brings no extra sign here, because the states are taken to transform like $X$, $Y$, $Z$. A strain with $\varepsilon_{xx}=\varepsilon_{yy}$ and no shear keeps all of these, so the count holds with and without it.

Start with the rotation $U$ by $60^\circ$. It multiplies a state with $m=l+s$, where $s=\pm\frac12$ is the spin projection, by $e^{-im\pi/3}$. Since $U^\dagger HU=H$,
\begin{equation}
\langle a|H|b\rangle=e^{i(m_a-m_b)\pi/3}\,\langle a|H|b\rangle .
\end{equation}
The element can differ from zero only if $m_a-m_b$ is a multiple of 6. Our values of $m$ run from $-\frac32$ to $\frac32$ and differ by at most 3. Hence $H$ connects only states of equal $m$:
\begin{equation}
\begin{aligned}
m=\tfrac32&:\ |{+1}{\uparrow}\rangle, & m=\tfrac12&:\ |{+1}{\downarrow}\rangle,\ |0{\uparrow}\rangle,\\
m=-\tfrac32&:\ |{-1}{\downarrow}\rangle, & m=-\tfrac12&:\ |{-1}{\uparrow}\rangle,\ |0{\downarrow}\rangle .
\end{aligned}
\end{equation}
Time reversal turns $m$ into $-m$ without changing the energy. The second row therefore repeats the levels of the first, and each level is a doublet.

Q: The two states with $m=\frac12$ can still have a complex coupling. That makes one real number for $m=\frac32$ and four for $m=\frac12$, five in all.

A: The mirrors remove one. Choose $x$ so that the $xz$ plane is a mirror. The reflection $M$ changes $Y$ into $-Y$. On the spin it acts as a half turn about $y$, which is the matrix $-i\sigma_y$. Time reversal is $\Theta=i\sigma_yK$, where $K$ is complex conjugation. Because $i\sigma_y$ is a real matrix, the spin part of the product is
\begin{equation}
(i\sigma_y)K(-i\sigma_y)=(i\sigma_y)(-i\sigma_y)K=\sigma_y^2K=K .
\end{equation}
On the orbitals, $M$ changes $X\pm iY$ into $X\mp iY$, and $K$ changes it back. So $A=\Theta M$ leaves each of the six basis states unchanged. But $A$ is antiunitary, which means $\langle Aa|Ab'\rangle=\langle a|b'\rangle^*$. With $|b'\rangle=H|b\rangle$ and $AH=HA$,
\begin{equation}
\langle a|H|b\rangle=\langle Aa|AHb\rangle=\langle a|H|b\rangle^* .
\end{equation}
All matrix elements are real in this basis. Four real numbers remain: one energy for $m=\frac32$, and two energies and one coupling for $m=\frac12$.

Q: Then give me four operators, and show that they can produce any values of those four numbers.

A: Take
\begin{equation}
H_0=a_0+\Delta_1L_z^2+\Delta_2L_z\sigma_z+\Delta_3(L_x\sigma_x+L_y\sigma_y).
\label{eq:H0}
\end{equation}
The first three terms are diagonal:
\begin{equation}
\begin{aligned}
|{+1}{\uparrow}\rangle&:\ a_0+\Delta_1+\Delta_2,\\
|{+1}{\downarrow}\rangle&:\ a_0+\Delta_1-\Delta_2,\\
|0{\uparrow}\rangle&:\ a_0 .
\end{aligned}
\end{equation}
For the last term define $\sigma_\pm=(\sigma_x\pm i\sigma_y)/2$, so that $\sigma_+{\downarrow}={\uparrow}$. Then
\begin{equation}
\begin{aligned}
L_+\sigma_-+L_-\sigma_+
&=\tfrac12(L_x+iL_y)(\sigma_x-i\sigma_y)\\
&\quad+\tfrac12(L_x-iL_y)(\sigma_x+i\sigma_y)\\
&=L_x\sigma_x+L_y\sigma_y ,
\end{aligned}
\end{equation}
because the cross terms cancel. Since $L_-|{+1}\rangle=\sqrt2\,|0\rangle$,
\begin{equation}
\langle0{\uparrow}|L_x\sigma_x+L_y\sigma_y|{+1}{\downarrow}\rangle=\sqrt2 ,
\end{equation}
and the coupling is $\sqrt2\,\Delta_3$. On $|{+1}{\uparrow}\rangle$ this term gives zero, as neither $l$ nor $s$ can be raised further.

Now read the list backwards. The energy of $|0{\uparrow}\rangle$ fixes $a_0$. The mean of the two $l=+1$ energies fixes $\Delta_1$, half their difference fixes $\Delta_2$, and the coupling fixes $\Delta_3$. Every allowed matrix is therefore of the form (\ref{eq:H0}). The same count comes out numerically: ten random Hermitian $6\times6$ matrices, averaged over the twelve crystal operations and time reversal, span a space of dimension four, which is the space of these four operators.

Here $\Delta_1$ is the crystal-field energy, while $\Delta_2$ and $\Delta_3$ come from spin-orbit coupling. I set $a_0=0$ without strain, which only fixes the zero of energy.

Q: Where does strain enter?

A: The Bir--Pikus Hamiltonian adds the terms linear in strain that respect the symmetry when crystal and strain are turned together. I keep those acting on the orbitals:
\begin{equation}
\begin{aligned}
H={}&\Delta_1L_z^2+\Delta_2L_z\sigma_z+\Delta_3(L_x\sigma_x+L_y\sigma_y)\\
&+D_1\varepsilon_{zz}+D_2(\varepsilon_{xx}+\varepsilon_{yy})\\
&+\left[D_3\varepsilon_{zz}+D_4(\varepsilon_{xx}+\varepsilon_{yy})\right]L_z^2
+H_{\rm sh},
\end{aligned}
\label{eq:BP}
\end{equation}
where, with $\{A,B\}=AB+BA$,
\begin{equation}
\begin{aligned}
H_{\rm sh}={}&-D_5\big[(\varepsilon_{xx}-\varepsilon_{yy})(L_x^2-L_y^2)+2\varepsilon_{xy}\{L_x,L_y\}\big]\\
&-\sqrt2\,D_6\big[\varepsilon_{xz}\{L_z,L_x\}+\varepsilon_{yz}\{L_z,L_y\}\big].
\end{aligned}
\label{eq:shear}
\end{equation}
The strains $\varepsilon_{zz}$ and $\varepsilon_{xx}+\varepsilon_{yy}$ do not change in a turn about $z$, so they may multiply the invariant operators $1$ and $L_z^2$. In a turn by $\varphi$, the pair $(\varepsilon_{xx}-\varepsilon_{yy},\,2\varepsilon_{xy})$ rotates by $2\varphi$, and so does $(L_x^2-L_y^2,\,\{L_x,L_y\})$. Their scalar product is then invariant. The two pairs in the $D_6$ term rotate by $\varphi$ in the same way.

Q: By your own count, strain could also change $\Delta_2$ and $\Delta_3$.

A: It could. Leaving that out is an approximation, not a consequence of symmetry. So is stopping at first order in strain. The coefficients $D_1,\dots,D_6$ are the deformation potentials, energies per unit strain.

Q: The substrate fixes the in-plane strain. Who fixes $\varepsilon_{zz}$?

A: The free surface. Write $\varepsilon_{xx}=\varepsilon_{yy}=e$, with no shear, so that $H_{\rm sh}=0$. Nothing pulls on the top face, and in equilibrium the axial stress of a uniform film vanishes throughout:
\begin{equation}
\sigma_{zz}=C_{13}(\varepsilon_{xx}+\varepsilon_{yy})+C_{33}\varepsilon_{zz}=0
\;\Rightarrow\;
\varepsilon_{zz}=-\frac{2C_{13}}{C_{33}}\,e .
\label{eq:ezz}
\end{equation}
The in-plane stress follows by inserting this:
\begin{equation}
\sigma_{xx}=C_{11}e+C_{12}e+C_{13}\varepsilon_{zz}
=\left(C_{11}+C_{12}-\frac{2C_{13}^2}{C_{33}}\right)e .
\end{equation}
With the rough stiffnesses $C_{11}=390$, $C_{12}=145$, $C_{13}=105$ and $C_{33}=400$~GPa, the film thins by $\varepsilon_{zz}=-0.525\,e$, and the bracket is 480~GPa.

Q: How many strain numbers are left in the Hamiltonian?

A: Two energies. The first shifts all six states together, and the second adds to the crystal field:
\begin{equation}
\begin{aligned}
\lambda&=D_1\varepsilon_{zz}+2D_2e=2e\left(D_2-D_1\frac{C_{13}}{C_{33}}\right),\\
\theta&=D_3\varepsilon_{zz}+2D_4e=-g\,e,\\
g&=2\left(D_3\frac{C_{13}}{C_{33}}-D_4\right).
\end{aligned}
\end{equation}
Compare (\ref{eq:BP}) with (\ref{eq:H0}): strain has replaced $a_0$ by $\lambda$ and $\Delta_1$ by $\Delta_1+\theta$.

Q: Then find the levels.

A: The state $|{+1}{\uparrow}\rangle$ stands alone. Its doublet is called $\Gamma_9$, with energy
\begin{equation}
E_9=\lambda+\Delta_1+\Delta_2+\theta .
\label{eq:E9}
\end{equation}
For the other two, set
\begin{equation}
x=\Delta_1-\Delta_2+\theta .
\end{equation}
In the order $|{+1}{\downarrow}\rangle$, $|0{\uparrow}\rangle$ the block is
\begin{equation}
H_{1/2}=\lambda+\begin{pmatrix}x&\sqrt2\,\Delta_3\\ \sqrt2\,\Delta_3&0\end{pmatrix}.
\label{eq:block}
\end{equation}
Let $w=E-\lambda$. The determinant condition is
\begin{equation}
(x-w)(-w)-2\Delta_3^2=w^2-xw-2\Delta_3^2=0 ,
\label{eq:secular}
\end{equation}
with the roots
\begin{equation}
E_{7\pm}=\lambda+\frac x2\pm R,\qquad R=\sqrt{\frac{x^2}{4}+2\Delta_3^2}.
\label{eq:E7}
\end{equation}
These doublets are called $\Gamma_7$. Together with $\Gamma_9$ they account for all six states.

Q: Is there a case where I know the answer by another route?

A: Yes. Let $\Delta_2=\Delta_3=\Delta$, and choose the strain so that $\Delta_1+\theta=0$. What remains is $H=\lambda+\Delta\,\mathbf L\cdot\boldsymbol\sigma$, which has no preferred axis. With $\mathbf S=\boldsymbol\sigma/2$ and $\mathbf J=\mathbf L+\mathbf S$,
\begin{equation}
\mathbf L\cdot\boldsymbol\sigma=2\,\mathbf L\cdot\mathbf S=J(J+1)-2-\tfrac34 .
\end{equation}
This is $1$ for the four states with $J=\frac32$ and $-2$ for the two with $J=\frac12$. The general formulas must agree. Here $x=-\Delta$ and $R=\sqrt{\Delta^2/4+2\Delta^2}=\frac32\Delta$, so
\begin{equation}
E_9-\lambda=\Delta,\qquad E_{7+}-\lambda=\Delta,\qquad E_{7-}-\lambda=-2\Delta ,
\end{equation}
as required. The splitting is $3\Delta$. This is why a spin-orbit splitting $\Delta_{\rm so}$ is commonly shared out as $\Delta_2=\Delta_3=\Delta_{\rm so}/3$. In a hexagonal crystal that equality is an approximation, since symmetry allows the two to differ.

Q: And GaN without strain?

A: Take the rough values $\Delta_1=0.010$~eV and $\Delta_2=\Delta_3=0.00567$~eV. Then
\begin{equation}
\begin{aligned}
x&=0.0100-0.0057=0.0043~\text{eV},\\
R&=\sqrt{(0.00217)^2+2(0.00567)^2}=0.0083~\text{eV},\\
E_9&=0.0100+0.0057=0.0157~\text{eV},\\
E_{7+}&=0.0022+0.0083=0.0105~\text{eV},\\
E_{7-}&=0.0022-0.0083=-0.0061~\text{eV}.
\end{aligned}
\end{equation}
In the unstrained crystal of this model, $\Gamma_9$ is the valence top, and the upper $\Gamma_7$ doublet lies about 5~meV below it. Such small separations are why strains of a tenth of a per cent matter: a deformation potential of several electronvolts turns them into energies of the same size.

\section{The order of the levels under tension}

Q: Put what we have in one place before I argue with it.

A: The in-plane strain is $e$, positive for tension. The crystal-field energy is $\Delta_1$, and the spin-orbit energies are $\Delta_2$ and $\Delta_3$. Strain shifts all levels by $\lambda$ and changes $\Delta_1$ into $\Delta_1+\theta$, where
\begin{equation}
\theta=-ge,\quad g=2\left(D_3\frac{C_{13}}{C_{33}}-D_4\right),\quad x=\Delta_1-\Delta_2-ge .
\end{equation}
The three doublets are
\begin{equation}
\begin{aligned}
E_9&=\lambda+x+2\Delta_2,\\
E_{7\pm}&=\lambda+\tfrac x2\pm R,\qquad R=\sqrt{\tfrac{x^2}{4}+2\Delta_3^2}.
\end{aligned}
\label{eq:recap}
\end{equation}
$\Gamma_9$ is made of $X$ and $Y$ orbitals. The $\Gamma_7$ doublets mix $|{+1}{\downarrow}\rangle$, at $\lambda+x$, with $|0{\uparrow}\rangle=|Z{\uparrow}\rangle$, at $\lambda$, through the coupling $\sqrt2\,\Delta_3$. I take $\Delta_2>0$ and $\Delta_3\neq0$ unless I say otherwise.

Q: Which way does tension push the crystal field?

A: That depends on the sign of $g$. For GaN I take the rough values $D_3=8$~eV and $D_4=-4$~eV, which give
\begin{equation}
g=2(8\times0.2625+4)=12.2~\text{eV}.
\end{equation}
Of this, 8~eV comes from the stretching in the plane and 4.2~eV from the thinning along $c$. Both lower the $X$ and $Y$ orbitals relative to $Z$.

Symmetry and linear strain terms have given the energies of the three valence doublets at $\mathbf k=0$; for the GaN values used, $\Gamma_9$ is highest without strain, and tension lowers the $X$ and $Y$ orbitals relative to $Z$. It remains to find whether and at what strain the valence top changes, and how far the result holds in a real film.

Numbers in the example were calculated in double precision.
